**Field factor in chemical diffusion and its absence in isotope exchange**

For singly ionized donors that diffuse as dilute pairs, the chemical diffusivity is $hD(x)$ and the tracer diffusivity at uniform total concentration is $D(x)$. Here $h=1+C/\sqrt{C^2+4n_i^2}$, $C$ is the total donor concentration, $n_i$ the intrinsic concentration and $x=n/n_i$. The program simulates biased hops of two isotopes in three pair charge states, without using $h$ in the hopping rule. It asserts that exchange profiles follow the error-function solution with $D(x)$, and that the simulated chemical-to-tracer ratio agrees with $h$ within 1% at three dopings. At $C/n_i=10$ the simulated ratio is 1.979 and the formula gives 1.981. Further assertions cover the nonlinear in-diffusion law, Fermi statistics, the dilute-pair limit, space charge and defect pumping. For the arsenic-like example, the output gives a field factor of 2.12 with Fermi statistics and, separately, a surface ratio of 1.64 with defect pumping in the nondegenerate model. The Coulomb estimate is printed as a scale only, because the limiting law is outside its range there.

## Check in Python

```python
# Result under test: donors that diffuse as pairs with point defects obey
#   isotope exchange at uniform total C:  J_a = -D(x) grad C_a
#   chemical diffusion:                   J   = -h D(x) grad C
#   D(x) = sum_k D_k x^k,  h = 1 + C/sqrt(C^2 + 4 ni^2)  (tends to 2)
# x = n/ni = exp(u), u = q psi/kT; pair k has charge number 1-k.
# Concentrations are in cm^-3, lengths in nm, times in s, unless noted.
# 1 nm^2/s = 1e-14 cm^2/s. The simulation uses biased hops, not h.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc

T = 1273.15
ni = 1e19
C0 = 1e20
D_parts = np.array([0.03, 0.09, 0.001])     # nm^2/s, pair states k=0,1,2
duration = 1800.0
dx, dt, nodes = 2.0, 0.5, 201
depth = dx * np.arange(nodes)
kT = const.k * T
kT_eV = kT / const.e


def potential(total):
    """Reduced potential from charge neutrality, 2 ni sinh(u) = C."""
    return np.arcsinh(total / (2 * ni))


def D_of_x(x):
    return sum(Dk * x**k for k, Dk in enumerate(D_parts))


def D_tracer(total):
    return D_of_x(np.exp(potential(total)))


def h_factor(total):
    return 1 + total / np.sqrt(total**2 + 4 * ni**2)


def hop_flux(c, u, s=1.0):
    """Net pair hops between neighbouring planes, times plane spacing.
    s is the neutral-defect concentration over its equilibrium value."""
    du = np.diff(u)
    x = np.exp(u)
    flux = 0.0
    for k, Dk in enumerate(D_parts):
        pairs = Dk * c * s * x**k
        bias = np.exp(-(1 - k) * du / 2)
        flux = flux + pairs[..., :-1] * bias - pairs[..., 1:] / bias
    return flux


def simulate(surface, bulk, speed=(1.0, 1.0)):
    """Two isotopes, fixed surface values, closed far end."""
    c = np.repeat(np.array(bulk, float)[:, None], nodes, axis=1)
    c[:, 0] = surface
    rate = np.array(speed)[:, None] * dt / dx**2
    for _ in range(int(round(duration / dt))):
        f = rate * hop_flux(c, potential(c.sum(axis=0)))
        c[:, 1:-1] += f[:, :-1] - f[:, 1:]
        c[:, -1] += f[:, -1]
    return c


def dose(profile):
    """Trapezoidal integral over depth, in cm^-3 nm."""
    return dx * (profile.sum() - 0.5 * (profile[0] + profile[-1]))


def half_depth(profile):
    return np.interp(-0.5 * C0, -profile, depth)


# --- Exchange and small chemical steps at three doping levels ---
ratio_rows = []
for total in (0.2 * ni, 2 * ni, C0):
    exchange = simulate((total, 0.0), (0.0, total))
    D_here = D_tracer(total)
    expected = erfc(depth / (2 * np.sqrt(D_here * duration)))
    exchange_error = np.max(np.abs(exchange[0] / total - expected))
    assert exchange_error < 3e-3
    assert np.max(np.abs(exchange.sum(axis=0) / total - 1)) < 1e-9
    step = 0.002 * total
    chemical = simulate((total, 0.0), (total - step, 0.0))
    gained = dose(chemical[0] - (total - step)) / step
    measured = (gained / (dose(exchange[0]) / total))**2
    assert abs(measured / h_factor(total) - 1) < 0.01  # grid, finite step
    ratio_rows.append((total / ni, measured, h_factor(total)))
h0, D0 = h_factor(C0), D_tracer(C0)
assert abs(h_factor(1e4 * ni) - 2) < 1e-6

# --- Full in-diffusion into undoped material: hops against derived law ---
indiffused = simulate((C0, 0.0), (0.0, 0.0))[0]
law = np.zeros(nodes)
law[0] = C0
for _ in range(int(round(duration / dt))):
    middle = 0.5 * (law[:-1] + law[1:])
    f = -h_factor(middle) * D_tracer(middle) * np.diff(law) * dt / dx**2
    law[1:-1] += f[:-1] - f[1:]
    law[-1] += f[-1]
law_error = np.max(np.abs(indiffused - law)) / C0
assert law_error < 0.015                   # different face averages
dose_ratio = dose(indiffused) / dose(exchange[0])
depth_ratio = half_depth(indiffused) / half_depth(exchange[0])
field = -kT_eV * np.diff(potential(indiffused)) / dx * 1e4   # kV/cm
peak_field = np.max(np.abs(field))

# --- Fermi statistics ---
dos_mass = 1.08
Nc = 2 * (dos_mass * const.m_e * kT / (2 * np.pi * const.hbar**2))**1.5 / 1e6


def fermi_half(eta):
    return 4 / np.sqrt(np.pi) * quad(
        lambda v: v * v / (1 + np.exp(v * v - eta)), 0, 12)[0]


def fermi_minus_half(eta):
    return 2 / np.sqrt(np.pi) * quad(
        lambda v: 1 / (1 + np.exp(v * v - eta)), 0, 12)[0]


def holes(eta):
    return ni**2 / Nc * np.exp(-eta)


def donors(eta):
    return Nc * fermi_half(eta) - holes(eta)


def h_fermi(eta):
    return 1 + donors(eta) / (Nc * fermi_minus_half(eta) + holes(eta))


eta0 = brentq(lambda e: donors(e) - C0, -5, 5)
small = 1e-3
h_numeric = 1 + C0 * 2 * small / (donors(eta0 + small) - donors(eta0 - small))
assert abs(h_fermi(eta0) - h_numeric) < 1e-5
eta_two = brentq(lambda e: h_fermi(e) - 2, -3, eta0)
activity = Nc * np.exp(eta0) / ni

# --- Finite pair fraction: pairs counted in dopant total and in charge ---


def with_pairs(d_pair):
    """Return chemical/tracer ratio and pairs per unpaired donor at C0."""
    def state(x):
        load = D_of_x(x) / d_pair
        charge = sum((1 - k) * Dk * x**k for k, Dk in enumerate(D_parts))
        free = ni * (x - 1 / x) / (1 + charge / d_pair)
        return free, free * (1 + load), load
    x0 = brentq(lambda x: state(x)[1] - C0, 1.001, 30)
    e = 1e-4 * x0
    lo, hi = state(x0 - e), state(x0 + e)
    slope = (hi[0] * (x0 + e) - lo[0] * (x0 - e)) / (hi[1] - lo[1])
    load = state(x0)[2]
    return (1 + load) / x0 * slope, load


assert abs(with_pairs(1e9)[0] - h0) < 1e-5
d_pair = 100.0
ratio_pairs, pair_load = with_pairs(d_pair)

# --- Defect pumping with no bulk sinks: zero net defect flux ---
self_diffusivity = 0.01                    # nm^2/s
atom_density = 5e22
G = self_diffusivity * atom_density


def next_s(c1, c2, s1):
    c = np.array([c1, c2])
    u = potential(c)

    def net(s2):
        return hop_flux(c, u, np.array([s1, s2]))[0] + G * (s1 - s2)
    return brentq(net, s1, 1.2 * s1, xtol=1e-14)


c_pair = np.array([C0, C0 * (1 - 1e-4)])
s2 = next_s(c_pair[0], c_pair[1], 1.0)
flux_pumped = hop_flux(c_pair, potential(c_pair), np.array([1.0, s2]))[0]
flux_plain = hop_flux(c_pair, potential(c_pair))[0]
pump_factor = G / (G + D0 * C0)
assert abs(flux_pumped / flux_plain - pump_factor) < 1e-3
# The scaled variable y = C/C0 keeps the quadrature well conditioned.
log_s = quad(lambda y: C0 * h_factor(y * C0) * D_tracer(y * C0)
             / (G + D_tracer(y * C0) * y * C0), 0, 1)[0]
s_march = 1.0
levels = np.linspace(C0, 0, 401)
for c1, c2 in zip(levels[:-1], levels[1:]):
    s_march = next_s(c1, c2, s_march)
assert abs(s_march / np.exp(log_s) - 1) < 2e-3

# --- Space charge: nonlinear Poisson equation at k*lambda = 1 ---
eps_r = 11.7
eps = eps_r * const.epsilon_0


def debye(total):
    """Carrier screening length in nm."""
    carriers = np.sqrt(total**2 + 4 * ni**2) * 1e6
    return 1e9 * np.sqrt(eps * kT / (const.e**2 * carriers))


m = 64
angle = 2 * np.pi * np.arange(m) / m
spacing = 2 * np.pi / m
eye = np.eye(m)
lap = (np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye) / spacing**2
carriers0 = np.sqrt(C0**2 + 4 * ni**2)
wave = 1e-3 * C0
donor_wave = C0 + wave * np.cos(angle)
u = np.full(m, potential(C0))
for _ in range(12):
    residual = lap @ u - (2 * ni * np.sinh(u) - donor_wave) / carriers0
    jacobian = lap - np.diag(2 * ni * np.cosh(u) / carriers0)
    u -= np.linalg.solve(jacobian, residual)
amplitude = 2 * np.mean((u - potential(C0)) * np.cos(angle))
assert abs(amplitude / (wave / carriers0) - 1 / (1 + 1**2)) < 2e-3
length = 2 * np.sqrt(D0 * duration)
space_charge = 1 - 1 / (1 + (debye(C0) / length)**2)

# --- Isotope mass: upper bound on the jump-rate difference ---
mass_ratio = np.sqrt(75 / 73)
unequal = simulate((C0, 0.0), (0.0, C0), speed=(mass_ratio, 1.0))
total_shift = np.max(np.abs(unequal.sum(axis=0) / C0 - 1))
assert total_shift < mass_ratio - 1

# --- Coulomb nonideality: limiting-law scale, not a correction ---


def coulomb_shift(total):
    return const.e**2 / (8 * np.pi * eps * debye(total) * 1e-9) / kT


e = 1e-3
coulomb_slope = -(coulomb_shift(C0 * (1 + e))
                  - coulomb_shift(C0 * (1 - e))) / (2 * e)
carrier_spacing = (3 / (4 * np.pi * C0))**(1 / 3) * 1e7

print(f"Temperature: {T:.2f} K; kT = {kT_eV:.4f} eV")
print(f"Intrinsic concentration ni: {ni:.2e} cm^-3")
print(f"Donor concentration C: {C0:.2e} cm^-3")
print(f"Anneal time: {duration:.0f} s")
for k, Dk in enumerate(D_parts):
    print(f"D_{k} (pair charge {1-k:+d}): {Dk*1e-14:.2e} cm^2/s")
print(f"n/ni at C: {np.exp(potential(C0)):.3f}")
print(f"Tracer diffusivity D: {D0*1e-14:.3e} cm^2/s")
print(f"Field factor h: {h0:.4f}")
print(f"Chemical diffusivity hD: {h0*D0*1e-14:.3e} cm^2/s")
print("C/ni, simulated chemical/tracer ratio, formula h:")
for row in ratio_rows:
    print(f"  {row[0]:5.1f}  {row[1]:.4f}  {row[2]:.4f}")
print(f"Exchange profile, largest error against erfc: {exchange_error:.1e}")
print(f"In-diffusion, hops against law, error/C: {law_error:.1e}")
print(f"Exchange dose: {dose(exchange[0])*1e-7:.3e} cm^-2")
print(f"In-diffused dose: {dose(indiffused)*1e-7:.3e} cm^-2")
print(f"Dose ratio, in-diffusion/exchange: {dose_ratio:.3f}")
print(f"Half-concentration depth, exchange: {half_depth(exchange[0]):.1f} nm")
print(f"Half-concentration depth, in-diffusion: {half_depth(indiffused):.1f} nm")
print(f"Half-depth ratio: {depth_ratio:.3f}")
print(f"Peak internal field, in-diffusion, assuming local neutrality: {peak_field:.1f} kV/cm")
print(f"Density-of-states mass: {dos_mass:.2f} m_e; Nc = {Nc:.3e} cm^-3")
print(f"Field factor with Fermi statistics: {h_fermi(eta0):.4f}")
print(f"Electron activity with Fermi statistics: {activity:.3f}")
print(f"D at that activity: {D_of_x(activity)*1e-14:.3e} cm^2/s")
print(f"C where Fermi field factor equals 2: {donors(eta_two):.3e} cm^-3")
print(f"Chosen pair diffusivity: {d_pair*1e-14:.1e} cm^2/s")
print(f"Pairs per unpaired donor: {pair_load:.4f}")
print(f"Chemical/tracer ratio with these pairs: {ratio_pairs:.4f}")
print(f"Self-diffusivity: {self_diffusivity*1e-14:.1e} cm^2/s")
print(f"Atom density: {atom_density:.1e} cm^-3")
print(f"Defect transport capacity G: {G*1e-14:.2e} cm^-1 s^-1")
print(f"Dopant product DC: {D0*C0*1e-14:.2e} cm^-1 s^-1")
print(f"Surface flux factor G/(G+DC): {pump_factor:.3f}")
print(f"Surface chemical/tracer ratio with pumping: {h0*pump_factor:.3f}")
print(f"Deep defect supersaturation s: {np.exp(log_s):.3f}")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Debye length at C: {debye(C0):.3f} nm")
print(f"Diffusion length 2 sqrt(Dt): {length:.1f} nm")
print(f"Relative space-charge loss of h-1, small ripple at C: {space_charge:.1e}")
print(f"Mass bound on jump-rate difference, 73 and 75: {mass_ratio-1:.4f}")
print(f"Largest relative shift of total C from mass: {total_shift:.1e}")
print(f"Carrier spacing radius: {carrier_spacing:.3f} nm")
print(f"Limiting-law Coulomb shift: {coulomb_shift(C0)*kT_eV:.3f} eV")
print(f"Its scale of change in h, electron shift only: {coulomb_slope:.3f}")
print("OK")
```

Output:

```
Temperature: 1273.15 K; kT = 0.1097 eV
Intrinsic concentration ni: 1.00e+19 cm^-3
Donor concentration C: 1.00e+20 cm^-3
Anneal time: 1800 s
D_0 (pair charge +1): 3.00e-16 cm^2/s
D_1 (pair charge +0): 9.00e-16 cm^2/s
D_2 (pair charge -1): 1.00e-17 cm^2/s
n/ni at C: 10.099
Tracer diffusivity D: 1.041e-14 cm^2/s
Field factor h: 1.9806
Chemical diffusivity hD: 2.062e-14 cm^2/s
C/ni, simulated chemical/tracer ratio, formula h:
    0.2  1.0992  1.0995
    2.0  1.7053  1.7071
   10.0  1.9788  1.9806
Exchange profile, largest error against erfc: 3.4e-05
In-diffusion, hops against law, error/C: 7.7e-05
Exchange dose: 4.885e+14 cm^-2
In-diffused dose: 5.396e+14 cm^-2
Dose ratio, in-diffusion/exchange: 1.105
Half-concentration depth, exchange: 41.3 nm
Half-concentration depth, in-diffusion: 55.8 nm
Half-depth ratio: 1.351
Peak internal field, in-diffusion, assuming local neutrality: 51.7 kV/cm
Density-of-states mass: 1.08 m_e; Nc = 2.462e+20 cm^-3
Field factor with Fermi statistics: 2.1225
Electron activity with Fermi statistics: 11.648
D at that activity: 1.214e-14 cm^2/s
C where Fermi field factor equals 2: 5.010e+19 cm^-3
Chosen pair diffusivity: 1.0e-12 cm^2/s
Pairs per unpaired donor: 0.0103
Chemical/tracer ratio with these pairs: 1.9574
Self-diffusivity: 1.0e-16 cm^2/s
Atom density: 5.0e+22 cm^-3
Defect transport capacity G: 5.00e+06 cm^-1 s^-1
Dopant product DC: 1.04e+06 cm^-1 s^-1
Surface flux factor G/(G+DC): 0.828
Surface chemical/tracer ratio with pumping: 1.639
Deep defect supersaturation s: 1.207
Relative permittivity: 11.7
Debye length at C: 0.834 nm
Diffusion length 2 sqrt(Dt): 86.6 nm
Relative space-charge loss of h-1, small ripple at C: 9.3e-05
Mass bound on jump-rate difference, 73 and 75: 0.0136
Largest relative shift of total C from mass: 2.3e-03
Carrier spacing radius: 1.337 nm
Limiting-law Coulomb shift: 0.074 eV
Its scale of change in h, electron shift only: -0.323
OK
```
